\section*{Constraint Counting and the Marginal Network of Fully Condensed CH3SiO1.5}

\section{A balance that depends on one angle}

A periodic network of 64 silicon and 96 oxygen atoms, each Si bonded to three O and each O to two Si, has 480 atomic coordinates. Its bond lengths and bond angles also number 480. If all of them are held fixed, the network can move in 3 ways, the three translations. If the Si--O--Si angles are released and everything else is kept, it can move in 96 ways.

This is the skeleton of fully condensed methylsilsesquioxane, CH$_3$SiO$_{1.5}$, the parent material of a family of low-permittivity dielectrics. The methyl groups have been left out because they end in the network without linking it.

\section{The estimate}

Count per silicon atom. The skeleton SiO$_{1.5}$ has $1+1.5=2.5$ atoms. Silicon has three network bonds and oxygen two, so the mean coordination is
\begin{equation}
\bar r=\frac{1\cdot 3+1.5\cdot 2}{2.5}=2.4 .
\end{equation}
The atoms have $3\cdot 2.5=7.5$ coordinates. The constraints are three Si--O lengths, three O--Si--O angles and 1.5 Si--O--Si angles, together
\begin{equation}
3+3+1.5=7.5 .
\end{equation}
The numbers are equal, and in this sense the network is marginal. Without the oxygen angles there are 6 constraints, and 1.5 motions per Si cost no energy. They make up $1.5/7.5=20\%$ of the coordinates, which explains the 96 motions found for 64 Si; three of these are the translations.

The estimate leaves three questions open: what equality of the two numbers implies, whether the methyl groups may be dropped, and whether the oxygen angle deserves to be called a constraint.

\section{The controlled count}

\subsection{What a count determines}

Let $u$ be the vector of the $3N$ small atomic displacements and $e=Ru$ the resulting first-order changes of the $N_c$ constrained lengths and angles. A zero mode is a displacement with $Ru=0$. A state of self-stress is a set of forces $t$ in the constraints that balances on every atom, $R^{T}t=0$. The two null spaces have dimensions
\begin{equation}
N_0=3N-\operatorname{rank}R,\qquad N_s=N_c-\operatorname{rank}R ,
\end{equation}
and subtraction removes the rank:
\begin{equation}
N_0-N_s=3N-N_c .
\label{eq:index}
\end{equation}
Counting thus gives a difference. For the 64-Si network the difference is zero, while the numerical rank gives $N_0=3$ and hence $N_s=3$. The network was distorted at random, so that no symmetry produces accidental zero modes, and its periodic cell was held fixed.

\subsection{Independent angles and the value 2.4}

The directions of $r$ bonds leaving an atom are described by $2r$ parameters. For two bonds that are not collinear, or three or more that are not coplanar, three combinations are rotations of the whole star and leave the angles unchanged, so $2r-3$ angles are independent. Each bond length is shared by two atoms, so an atom carries
\begin{equation}
n_c(r)=\frac r2+(2r-3)=\frac{5r}{2}-3\qquad(r\ge2)
\label{eq:nc}
\end{equation}
constraints. This is linear in $r$, so its average depends on $\bar r$ alone. Setting it equal to the three coordinates of an atom gives $5\bar r/2=6$, or $\bar r=2.4$.

For $r=1$ the argument changes. One direction has two parameters, and a rotation about the bond does not alter it, so two rotations use up both parameters. The number of angles is $0$, whereas $2r-3$ would give $-1$.

\subsection{Removing the methyl group}

A terminal atom bonded to an atom that keeps at least two other bonds brings 3 coordinates. It also brings one length and, because $2r-3$ grows by 2 when $r$ grows by 1, two angles. Its removal leaves the balance unchanged.

Strip the three H atoms from the carbon one at a time. The number of angles at C falls from 5 to 3, then to 1, then to 0. The first two removals are neutral. The third takes away 3 coordinates but one length and one angle, a mismatch of one: this is the rotation of the methyl group about the Si--C bond. The carbon is now terminal on a silicon with three other bonds, and its removal is neutral.

The direct count agrees. CH$_3$SiO$_{1.5}$ has 6.5 atoms and 19.5 coordinates. There are $3+1+3=7$ lengths and $5+5+1.5=11.5$ independent angles, so
\begin{equation}
19.5-18.5=1
\end{equation}
free motion per Si remains, the methyl rotor. A periodic network of 8 Si with all 52 atoms present has 11 zero modes, 8 rotors and 3 translations.

Pruning is therefore required if the criterion $\bar r=2.4$ is to be used. The mean coordination of all atoms is $14/6.5=2.15$. Inserting it in Eq.~(\ref{eq:nc}) assigns $-1$ angle to each of three H atoms and yields $1+3=4$ free motions per Si instead of 1.

\subsection{The same result from rigid units}

A silicon atom with its rigidly attached bond directions is a body with 6 freedoms. Two bodies joined by an oxygen bridge of fixed lengths and fixed angle can still rotate about each of the two Si--O bonds. Of their 6 relative freedoms 2 survive, so the bridge removes 4. If the angle is free, the bridge is a ball joint that makes two points coincide and removes 3. Let a fraction $x$ of the oxygen angles be intact. With 1.5 bridges per Si,
\begin{equation}
f=6-1.5\,(3+x)=1.5\,(1-x) ,
\label{eq:x}
\end{equation}
where $f$ is the number of coordinates minus constraints per Si, methyl rotors excluded. For $x=1/2$ and 64 Si this gives 48, the number found from the rank, translations included. The three translations are always present, so the number of zero modes stays at 3 until three angles are released, and only then follows $64f$.

Silica has two bridges per Si. With free oxygen angles its balance is $6-2\cdot3=0$, and it is marginal at $\bar r=2.67$; a distorted periodic silica network with these constraints has the three translations as its zero modes. With fixed oxygen angles the balance is $6-2\cdot4=-2$, an excess of constraints. The convention that makes silica marginal thus makes SiO$_{1.5}$ floppy by 1.5 per Si, and the convention that makes SiO$_{1.5}$ marginal makes silica overconstrained. The value 2.4 belongs to the second convention.

\section{Marginal does not mean stiff}

Let each constraint have the energy $K_ce_c^2/2$, with no stress in the reference structure. Define $A=K^{1/2}R$, where $K$ is the diagonal matrix of force constants. A uniform strain of the cell changes the constraints by $e^{(0)}$, linear in the six strain components. The atoms then relax to minimize
\begin{equation}
E=\tfrac12\left|K^{1/2}e^{(0)}+Au\right|^2 .
\end{equation}
Relaxation cancels the part of $K^{1/2}e^{(0)}$ that lies in the range of $A$. What remains lies in the null space of $A^{T}$, whose dimension is $N_s$. With $N_s=3$, the relaxed energy is a quadratic form of rank at most three in the six strain components, so at least three independent combinations of strain cost no energy in this harmonic model. The network with $N_0=N_s=3$ is rigid at fixed cell, but it is not a solid that resists every deformation. Even the rigidity at fixed cell is marginal: in single distorted networks of 8, 64 and 216 Si the smallest nonzero singular value of $A$, relative to the largest, falls from about $10^{-2}$ to $5\cdot10^{-4}$ to $4\cdot10^{-5}$.

A second case shows the limits of counting more sharply. The closed cage Si$_8$O$_{12}$, with one methyl group on each Si, has the same composition and the same local coordination. Its skeleton has 60 coordinates and 60 constraints, yet for a randomly distorted cage the rank gives 6 zero modes and 6 self-stresses. The zero modes are the translations and rotations of the cage, $6/8=0.75$ per Si. The undistorted cubic cage, with angles of $109.5^\circ$ at Si and $148^\circ$ at O, has one further first-order zero mode and one further self-stress. A packing of such cages is held together by forces outside the count, although $\bar r=2.4$ still holds.

Incomplete condensation shifts the balance itself. Let a fraction $q$ of the bridges be formed, each missing one being replaced by two terminal OH groups. Treat OH as a single atom, which omits its own rotation. With $1.5q$ bridges per Si and all angles fixed,
\begin{equation}
f=6-4\cdot1.5\,q=6(1-q).
\end{equation}
If every Si keeps at least two bridges, pruning leaves $1+1.5q$ atoms and $3q$ bonds per Si, so
\begin{equation}
\bar r=\frac{2\cdot3q}{1+1.5q}=\frac{6q}{1+1.5q}.
\end{equation}
Breaking 6 of the 96 bridges gives $q=0.9375$, $\bar r=2.34$ and $f=0.375$. The rank gives 24 zero modes, translations included, which is $0.375\cdot64$.

\section{Is the oxygen angle a constraint?}

\subsection{Classical fluctuations}

The Hessian is $H=A^{T}A$. Equipartition gives each mode of eigenvalue $\lambda>0$ the mean square amplitude $kT/\lambda$, so $\langle uu^{T}\rangle=kT\,H^{+}$, where $H^{+}$ is the inverse on the nonzero modes. Hence
\begin{equation}
\frac{K_c\langle e_c^2\rangle}{kT}=P_{cc},\qquad P=AH^{+}A^{T}.
\end{equation}
$P$ is symmetric, and $P^2=AH^{+}HH^{+}A^{T}=P$, so it is the projector onto the range of $A$. Its diagonal elements lie between 0 and 1, and its trace is the rank. Therefore
\begin{equation}
\sum_c(1-P_{cc})=N_c-\operatorname{rank}R=N_s=3 .
\end{equation}
The average of $P_{cc}$ over the 96 oxygen angles must lie between $1-3/96=0.97$ and 1; where it falls in this range depends on the geometry and on the force constants. The Hessian of the distorted test network, whose silicon atoms are nearly planar with O--Si--O angles near $120^\circ$, gives 0.9985. A network of the same topology relaxed to $109.5^\circ$ at Si, $145^\circ$ at O and bonds of 0.162 nm gives 0.974, with single angles as low as 0.86. On average, an oxygen angle in this network fluctuates almost as if its spring acted alone,
\begin{equation}
\langle\delta\theta^2\rangle\simeq\frac{kT}{K_\theta}.
\end{equation}
The network has too few redundant constraints for its stiff parts to steady the soft angle. Equality of coordinates and constraints does not ensure this. The distorted closed cage has 6 self-stresses for only 12 oxygen angles, so the same sum rule merely requires their average $P_{cc}$ to be at least $1-6/12=0.5$. For slightly distorted cages with nearly tetrahedral angles at silicon the average is about 0.58.

Take rough bending constants of 0.8 eV/rad$^2$ at oxygen and 8 eV/rad$^2$ at silicon. At 298 K, $kT=0.0257$ eV and the oxygen angle has an rms spread of $\sqrt{0.0257/0.8}=0.18$ rad, or $10^\circ$. The single-spring value at silicon is smaller by $\sqrt{10}$, about $3^\circ$. At 673 K, a temperature in the range of film curing, the two spreads are $15^\circ$ and $5^\circ$.

\subsection{Quantum correction}

A mode of frequency $\omega$ in mass-weighted coordinates has
\begin{equation}
\langle Q^2\rangle=\frac{kT}{\omega^2}\,z\coth z,\qquad z=\frac{\hbar\omega}{2kT}.
\end{equation}
From the series
\begin{equation}
z\coth z=1+\sum_{n\ge1}\frac{2z^2}{z^2+n^2\pi^2}\le1+\frac{2z^2}{\pi^2}\sum_{n\ge1}\frac1{n^2}=1+\frac{z^2}{3}
\end{equation}
it follows that $\langle Q^2\rangle\le kT/\omega^2+\hbar^2/(12kT)$. Writing $\delta\theta=\sum_sb_sQ_s$ and summing over modes, the excess over the classical $\langle\delta\theta^2\rangle$ is at most $\hbar^2G/(12kT)$, with $G=\sum_sb_s^2=\sum_i|\nabla_i\theta|^2/m_i$.

For a bridge with bond length $d$, the gradients $g_1,g_2$ at the two Si atoms have length $1/d$ and scalar product $-\cos\theta/d^2$. Translation invariance makes the gradient at oxygen $-(g_1+g_2)$, whose square is $2(1-\cos\theta)/d^2$. Thus
\begin{equation}
G=\frac1{d^2}\left[\frac2{m_{\rm Si}}+\frac{2(1-\cos\theta)}{m_{\rm O}}\right].
\end{equation}
For $d=0.162$ nm and $\theta=145^\circ$, the local bending frequency $\sqrt{K_\theta G}$ corresponds to 157 cm$^{-1}$, or 0.0195 eV. Relative to $kT/K_\theta$, the bound at 298 K is $(0.0195/0.0257)^2/12=4.8\%$. The normal modes of an isolated Si--O--Si unit give an excess of 4.7\%. Classical statistics suffices for the oxygen angle. For the stiffer silicon angle the relative correction at 298 K is several times larger, so its classical spread is only a rough value.

\section{Comparison with the film}

A density of 1.3 g/cm$^3$, a rough value for a dense methylsilsesquioxane film, and a formula mass of 67.12 g/mol give about 12 Si per nm$^3$. The last column below is computed from the unrounded value 11.66 and then rounded to two figures. The simple estimate and the corrections then compare as follows, with the rotations of methyl and OH groups excluded.

\begin{center}
\begin{tabular}{lcc}
Case & Free motions per Si & per nm$^3$\\
All angles fixed & 0 & 0\\
1 in 16 bridges broken & 0.375 & 4.4\\
Oxygen angles free & 1.5 & 17
\end{tabular}
\end{center}

The zero in the first row is the balance per Si, which the three translations do not alter. Real films break the assumption of full condensation to a degree that depends on precursor and cure; the fraction 1 in 16 is an illustration, not a typical value. They may also contain cages and pores, which the count does not register. The larger uncertainty is the status of the oxygen angle. Its spring is weak but not absent, so the 1.5 motions per Si are not strictly free. The first row treats this spring as rigid and the last row treats it as absent. With a spring only ten times weaker than the one at silicon, both rows are limiting cases, and the count does not imply a gap between soft and stiff vibrations. The force constants are order-of-magnitude inputs; doubling $K_\theta$ would reduce the angular spread by $\sqrt2$.

The harmonic treatment also has a limit. The straight angle lies $35^\circ$, or 0.61 rad, from the assumed mean, and the spring assigns it an energy of $0.8\cdot0.61^2/2=0.15$ eV. In the molecule disiloxane, H$_3$Si--O--SiH$_3$, straightening the bridge costs only of the order of 0.01 eV, less than $kT$ at room temperature. Part of this difference is the shape of the potential, which is symmetric about $180^\circ$: a quartic double well with minima $x_0=0.61$ rad from straight and curvature $K_\theta$ has the barrier $K_\theta x_0^2/8$, or 0.037 eV for 0.8 eV/rad$^2$. A barrier of 0.013 eV corresponds to a curvature of 0.28 eV/rad$^2$. With the weight $\sin\theta$ of a bond angle, such a well gives an rms spread of $13^\circ$ at 298 K and places about 3\% of the bridges within $10^\circ$ of straight. The spreads above are therefore properties of the spring model, not predictions for the film. Near $180^\circ$ the angle also ceases to be a smooth coordinate. Such softness strengthens the doubt whether the oxygen angle should be counted as a constraint.

\section*{Table of computed values}
\begin{verbatim}
Mean coordination, all atoms of CH3SiO1.5: 2.1538
Mean coordination after pruning: 2.4000
Test network: 64 Si, 96 O, 480 coordinates
Constraints in test network, all angles: 480
Constraints per Si, all angles: 7.50
Coordinates per Si: 7.50
Zero modes, all angles intact: 3
Zero modes, half of O angles released: 48
Zero modes, all O angles released: 96
Floppy modes per Si, O angles released: 1.500
Floppy share of coordinates: 20.0 %
Network with CH3: 8 Si, 52 atoms
Zero modes with explicit CH3: 11
Correct floppy count per Si with CH3: 1.00
Careless count per Si (H given -1 angle): 4.00
Silica mean coordination: 2.6667
Silica zero modes, O angles free: 3
Si8O12 cage: zero modes 6, self-stresses 6
Rigid motions per Si in closed cages: 0.750
Broken bridges: 6 of 96, q = 0.9375
Zero modes with broken bridges: 24
Floppy modes per Si, broken bridges: 0.375
Pruned coordination, broken bridges: 2.3377
Film density (rough input): 1.3 g/cm3
Formula mass: 67.12 g/mol
Si number density: 11.66 per nm3
Floppy density, O angles released: 17.50 per nm3
Floppy density, broken bridges only: 4.37 per nm3
Si-O length 0.162 nm, Si-O-Si angle 145 deg
Stretch constant: 3000 eV/nm2
Bending constants: O 0.8 eV/rad2, Si 8.0 eV/rad2
Network mean of <angle^2>K/kT at O: 0.9985
Local Si-O-Si bending wavenumber: 157 cm^-1
T = 298 K: kT = 0.0257 eV
  rms angle spread: O 10.3 deg, Si 3.2 deg
  straight angle lies 3.41 rms away
  quantum excess of <angle^2> at O: 4.66 %, bound 4.81 %
T = 398 K: kT = 0.0343 eV
  rms angle spread: O 11.9 deg, Si 3.8 deg
  straight angle lies 2.95 rms away
  quantum excess of <angle^2> at O: 2.65 %, bound 2.70 %
T = 673 K: kT = 0.0580 eV
  rms angle spread: O 15.4 deg, Si 4.9 deg
  straight angle lies 2.27 rms away
  quantum excess of <angle^2> at O: 0.94 %, bound 0.94 %
\end{verbatim}
